# Addition-removal gap of a silicon-silicon bond as a Hubbard dimer

## 1. Definitions and conventions

In silicon-rich silicon nitride, two silicon atoms may be bonded directly to each other instead of through nitrogen. Such a bond is a candidate for an amphoteric trap: a neutral centre that can capture either an electron or a hole. The bond is modelled here by one $sp^3$ hybrid orbital on each silicon atom, the two hybrids pointing at each other and taken as orthonormal. The operator $c^\dagger_{i\sigma}$ creates an electron of spin $\sigma$ in hybrid $i=1,2$, with $n_{i\sigma}=c^\dagger_{i\sigma}c_{i\sigma}$ and $n_i=n_{i\uparrow}+n_{i\downarrow}$. The Hamiltonian is

$$H=\varepsilon(n_1+n_2)-tT+U\sum_i n_{i\uparrow}n_{i\downarrow},\quad T=\sum_\sigma(c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma}).\tag{1}$$

Here $\varepsilon$ is the hybrid energy, $t>0$ the hopping amplitude and $U\ge0$ the repulsion of two electrons in the same hybrid. Changing the sign of orbital 2 changes the sign of $t$, so for negative $t$ every result holds with $|t|$.

Let $E_N$ be the lowest energy with $N$ electrons. The neutral bond has $N=2$, which is half filling. Its removal level, addition level and gap are

$$\mu_-=E_2-E_1,\qquad \mu_+=E_3-E_2,\tag{2}$$

$$\Delta=\mu_+-\mu_-=E_3+E_1-2E_2.\tag{3}$$

Equation (3) is also the energy needed to move an electron from one neutral bond to another, identical and far away. Three assumptions enter. The atoms do not move when the charge changes, so $\Delta$ is a vertical energy. The hybrids do not mix with the host bands. Electrons on different atoms do not repel each other; this last assumption is relaxed in Section 7. With

$$S=\sqrt{U^2+16t^2},\tag{4}$$

the result to be derived is $\Delta=S-2t$.

## 2. One and three electrons

Define bonding and antibonding operators $b_\sigma=(c_{1\sigma}+c_{2\sigma})/\sqrt2$ and $a_\sigma=(c_{1\sigma}-c_{2\sigma})/\sqrt2$. Then $c_{1\sigma}=(b_\sigma+a_\sigma)/\sqrt2$ and $c_{2\sigma}=(b_\sigma-a_\sigma)/\sqrt2$. When these are inserted in $T$, the cross terms cancel:

$$T=\tfrac12\sum_\sigma\left[(b^\dagger_\sigma+a^\dagger_\sigma)(b_\sigma-a_\sigma)+(b^\dagger_\sigma-a^\dagger_\sigma)(b_\sigma+a_\sigma)\right]=\sum_\sigma(b^\dagger_\sigma b_\sigma-a^\dagger_\sigma a_\sigma).\tag{5}$$

A bonding electron therefore contributes $-t$ to the energy and an antibonding electron $+t$. A single electron has no partner to repel it, so it occupies the bonding orbital:

$$E_1=\varepsilon-t.\tag{6}$$

With three electrons, take two of spin up and one of spin down. The up electrons fill both hybrids, or equivalently both $b_\uparrow$ and $a_\uparrow$, and by (5) their hopping energies cancel. The down electron meets an up electron on whichever atom it sits, so the repulsion is $U$ in every configuration. It is then free to take the bonding orbital and gain $-t$:

$$E_3=3\varepsilon+U-t.\tag{7}$$

Each charged state thus keeps one net unit of bonding energy.

## 3. Two electrons

Two electrons in four spin orbitals have six states. In the triplet states each atom holds one electron. If both spins are up, the Pauli principle forbids hopping, so the energy is $2\varepsilon$; spin-rotation symmetry gives the other two triplet states the same energy. The remaining three states are singlets, one covalent and two ionic:

$$|C\rangle=\tfrac1{\sqrt2}(c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}-c^\dagger_{1\downarrow}c^\dagger_{2\uparrow})|0\rangle,\quad |I_\pm\rangle=\tfrac1{\sqrt2}(c^\dagger_{1\uparrow}c^\dagger_{1\downarrow}\pm c^\dagger_{2\uparrow}c^\dagger_{2\downarrow})|0\rangle.\tag{8}$$

To apply $T$, use $[T,c^\dagger_{1\sigma}]=c^\dagger_{2\sigma}$, $[T,c^\dagger_{2\sigma}]=c^\dagger_{1\sigma}$ and $T|0\rangle=0$. Thus $T$ moves one creation operator at a time to the other atom. For the two parts of $|C\rangle$,

$$Tc^\dagger_{1\uparrow}c^\dagger_{2\downarrow}|0\rangle=(c^\dagger_{2\uparrow}c^\dagger_{2\downarrow}+c^\dagger_{1\uparrow}c^\dagger_{1\downarrow})|0\rangle=\sqrt2\,|I_+\rangle,$$

$$Tc^\dagger_{1\downarrow}c^\dagger_{2\uparrow}|0\rangle=(c^\dagger_{2\downarrow}c^\dagger_{2\uparrow}+c^\dagger_{1\downarrow}c^\dagger_{1\uparrow})|0\rangle=-\sqrt2\,|I_+\rangle.$$

The minus sign in the second line comes from exchanging two creation operators. It meets the minus sign in $|C\rangle$, so the two paths add and $T|C\rangle=2|I_+\rangle$. For the ionic states,

$$Tc^\dagger_{1\uparrow}c^\dagger_{1\downarrow}|0\rangle=(c^\dagger_{2\uparrow}c^\dagger_{1\downarrow}+c^\dagger_{1\uparrow}c^\dagger_{2\downarrow})|0\rangle=\sqrt2\,|C\rangle,$$

and the pair on atom 2 gives the same vector. Hence $T|I_+\rangle=2|C\rangle$ and $T|I_-\rangle=0$. The odd ionic state is an eigenstate with energy $2\varepsilon+U$, while $|C\rangle$ and $|I_+\rangle$ form the block

$$H=2\varepsilon+\begin{pmatrix}0&-2t\\-2t&U\end{pmatrix}.\tag{9}$$

An eigenvalue $2\varepsilon+x$ satisfies $x(x-U)-4t^2=0$, so that $x=(U\pm\sqrt{U^2+16t^2})/2$. The lower root is negative because $S>U$, and it therefore lies below the triplet as well as below $|I_-\rangle$:

$$E_2=2\varepsilon+\frac{U-S}{2}.\tag{10}$$

Write the ground state as $|g\rangle=\alpha|C\rangle+\beta|I_+\rangle$. The first row of (9) gives $-2t\beta=x\alpha$, hence $\beta/\alpha=(S-U)/(4t)>0$. Since $16t^2=(S-U)(S+U)$, the squared ratio is $(S-U)/(S+U)$, and normalization gives the ionic weight

$$\beta^2=\frac{S-U}{2S}=\frac12\left(1-\frac US\right).\tag{11}$$

It is one half at $U=0$, where the electrons move independently, and tends to zero for $U\gg t$, where each atom keeps one electron.

## 4. The gap and the stability of the neutral bond

Inserting (6), (7) and (10) in (2) gives

$$\mu_-=\varepsilon+\frac{U-S}{2}+t=\varepsilon+\frac U2-\frac{S-2t}{2},\tag{12}$$

$$\mu_+=\varepsilon+U-t-\frac{U-S}{2}=\varepsilon+\frac U2+\frac{S-2t}{2}.\tag{13}$$

The levels lie symmetrically about $\varepsilon+U/2$. Their difference is

$$\boxed{\Delta=\sqrt{U^2+16t^2}-2t.}\tag{14}$$

The hybrid energy has cancelled, because the electron numbers in (3) satisfy $3+1-2\cdot2=0$. The gap is positive, since $S\ge4t>2t$.

In contact with a reservoir of Fermi energy $\mu$, the bond at zero temperature takes the $N$ that minimizes $E_N-\mu N$. To see that $N=2$ wins between $\mu_-$ and $\mu_+$, the empty and full bonds must also be considered. With $E_0=0$ and $E_4=4\varepsilon+2U$, the outer charging energies are $E_1-E_0=\varepsilon-t$ and $E_4-E_3=\varepsilon+U+t$. Both are separated from the neighbouring inner level by the same amount:

$$\mu_--(E_1-E_0)=(E_4-E_3)-\mu_+=\frac{U+4t-S}{2}\ge0.\tag{15}$$

The inequality follows from $S^2=U^2+16t^2\le(U+4t)^2$ and is strict for $U>0$. The four charging energies are then in increasing order, and electrons enter one after another as $\mu$ rises; at $U=0$ they enter in pairs. The bond is neutral for $\mu_-<\mu<\mu_+$, positive just below this window and negative just above it.

## 5. Weight of the levels in the spectrum

A difference of ground-state energies is seen in one-electron addition or removal only if the matrix element does not vanish. To find it, express the filled bonding and antibonding pairs in the states (8). Multiplying out the products gives

$$|B\rangle=b^\dagger_\uparrow b^\dagger_\downarrow|0\rangle=\frac{|I_+\rangle+|C\rangle}{\sqrt2},\qquad |A\rangle=a^\dagger_\uparrow a^\dagger_\downarrow|0\rangle=\frac{|I_+\rangle-|C\rangle}{\sqrt2}.\tag{16}$$

The weight of $|B\rangle$ in the ground state is $Z=(\alpha+\beta)^2/2=(1+2\alpha\beta)/2$. From (11), $2\alpha\beta=\sqrt{1-U^2/S^2}=4t/S$, so

$$Z=\frac12\left(1+\frac{4t}{S}\right)\ge\frac12.\tag{17}$$

Now add an antibonding electron. The operator $a^\dagger_\uparrow$ destroys the $|A\rangle$ part, where that orbital is already full, and turns $|B\rangle$ into a three-electron ground state. The transition at $\mu_+$ therefore has weight $Z$. Likewise $b_\uparrow$ gives zero on $|A\rangle$ and turns $|B\rangle$ into a one-electron ground state, so the transition at $\mu_-$ also has weight $Z$. Both levels are true edges of the spectrum, and even for strong repulsion they keep at least half of the weight of their orbital.

## 6. Where the dependence on $U$ comes from

Compare (10) with spin-restricted Hartree-Fock theory, in which both electrons share one orbital. For the real orbital $\cos\theta\,c^\dagger_1+\sin\theta\,c^\dagger_2$, let $s=\sin2\theta$. The hopping energy is $-2ts$, and the probability of finding both electrons on the same atom is $\cos^4\theta+\sin^4\theta=1-s^2/2$. Hence

$$E(s)=2\varepsilon-2ts+U\left(1-\frac{s^2}{2}\right),\qquad -1\le s\le1.\tag{18}$$

This function is concave in $s$ (linear for $U=0$), so its minimum is at an end of the interval. The end $s=1$ is lower by $4t$ than $s=-1$, which gives $E_{\rm RHF}=2\varepsilon-2t+U/2$. The correlation energy relative to this reference is

$$E_c=E_2-E_{\rm RHF}=2t-\frac S2\le0.\tag{19}$$

The one- and three-electron ground states of Section 2 are single determinants and have no correlation energy. If $E_2$ in (3) were replaced by $E_{\rm RHF}$, the gap would be $(4\varepsilon+U-2t)-(4\varepsilon-4t+U)=2t$. The repulsion would drop out, because the single unit $U$ in the negative bond equals the two halves $U/2$ in two neutral bonds. Restoring the correlation energy gives

$$\Delta=2t-2E_c.\tag{20}$$

In the model (1), the excess of the gap over the orbital splitting $2t$ is thus twice the magnitude of the correlation energy of a neutral bond, measured from the restricted reference. For $U>2t$ a spin-unrestricted determinant lies lower and the identity does not hold for it; a repulsion between the atoms (Section 7) adds to the excess already at the Hartree-Fock level. Moving an electron from one bond to another destroys the correlated pair in both.

## 7. Limits, stretching and extensions

**Weak repulsion.** For $U\ll t$, expand $S=4t\sqrt{1+U^2/(16t^2)}$ to first order in the small ratio:

$$\Delta\simeq2t+\frac{U^2}{8t}.\tag{21}$$

There is no term linear in $U$, in accordance with the cancellation just described.

**Strong repulsion.** For $U\gg t$, expand $S=U\sqrt{1+16t^2/U^2}$:

$$\Delta\simeq U-2t+\frac{8t^2}{U}.\tag{22}$$

The first term is the cost of a doubly occupied atom. The second is the delocalization energy $-t$ of each of the two charged bonds. The third is the loss of the energy $4t^2/U$ by which virtual hopping stabilizes each neutral singlet.

**A stretched bond.** Suppose that stretching lowers $t$ and leaves $U$ unchanged. The derivatives of (14) at fixed $U$ are

$$\frac{\partial\Delta}{\partial t}=\frac{16t}{S}-2,\qquad \frac{\partial^2\Delta}{\partial t^2}=\frac{16}{S}-\frac{256t^2}{S^3}=\frac{16U^2}{S^3}.\tag{23}$$

The first vanishes at $S=8t$, that is, at $U^2=48t^2$. For $U>0$ the second is positive, so this is a minimum:

$$t_{\min}=\frac{U}{4\sqrt3},\qquad \Delta_{\min}=8t_{\min}-2t_{\min}=\frac{\sqrt3}{2}U.\tag{24}$$

A strong bond that is stretched first loses orbital splitting, and its gap narrows. Beyond the minimum the loss of delocalization energy in the charged states dominates, and the gap widens towards $U$. In the model a narrower gap therefore does not by itself identify a more stretched bond. The minimum, however, needs $t$ as small as about $U/7$, far below the hopping of several eV of an intact Si-Si bond, and is reached only when the bond is practically broken. For moderate stretching of a real bond the gap narrows steadily.

**Optical excitation.** Light polarized along the bond couples through $D=n_1-n_2$. Since $D|C\rangle=0$ and $D|I_+\rangle=2|I_-\rangle$, the only state reached from $|g\rangle$ is $|I_-\rangle$, at the energy

$$E_{\rm opt}=(2\varepsilon+U)-E_2=\frac{U+S}{2}.\tag{25}$$

It exceeds the charge gap by $(U+4t-S)/2$, which is positive for $U,t>0$. An optical absorption energy must therefore not be inserted for $\Delta$. Which of the two is larger depends on the repulsion between the atoms, neglected so far.

**Repulsion between the atoms.** Add $Vn_1n_2$ to (1). The one-electron energy is unchanged, and the three-electron energy rises by $2V$, since the occupations are 2 and 1. With two electrons the covalent state acquires $V$ and the ionic states do not. Taking $V$ out of the block (9) leaves $U-V$ in place of $U$, so with $S_V=\sqrt{(U-V)^2+16t^2}$ one has $E_2=2\varepsilon+V+(U-V-S_V)/2$. Then

$$\Delta_V=(U+2V-2t)-2V-(U-V-S_V)=S_V-2t+V.\tag{26}$$

The midpoint of the levels, $(E_3-E_1)/2$, moves to $\varepsilon+U/2+V$. The energy of $|I_-\rangle$ is unchanged, so the optical energy becomes $(U-V+S_V)/2$. It falls as $V$ grows while $\Delta_V$ rises, and a large enough $V$ puts it below the charge gap.

**Lattice relaxation.** Let $W_e$ and $W_h$ be the energies released when the atoms relax after capture of an electron and of a hole. Turning two distant neutral bonds into a relaxed negative and a relaxed positive one costs $\Delta-W_e-W_h$. If $W_e+W_h>\Delta$, the charged pair is the more stable, although the vertical gap is positive. The present model does not supply $W_e$ and $W_h$, so it cannot decide between these cases or give thermal trap depths.

## 8. Worked example

Take the round model parameters $t=1.5$ eV and $U=2.0$ eV, with $\varepsilon=1.7$ eV above the valence edge of a host whose band gap is 5.0 eV. They are not fitted to silicon nitride, and this $t$ is smaller than expected for an unstretched Si-Si bond. From (4), $S=\sqrt{4+36}=6.325$ eV, and the three energies are

$$E_1=1.7-1.5=0.200\ \text{eV},\qquad E_3=5.1+2.0-1.5=5.600\ \text{eV},$$

$$E_2=3.4+\tfrac12(2.0-6.325)=1.238\ \text{eV}.$$

The gap is $\Delta=6.325-3.000=3.325$ eV. The removal level lies at $1.238-0.200=1.038$ eV and the addition level at $5.600-1.238=4.362$ eV above the valence edge. Both are inside the host gap, so with these parameters the model bond can trap either carrier. This depends on the small hopping: at $t=3.0$ eV, with the other parameters unchanged, the levels lie at $-0.383$ and 5.783 eV, outside the host gap, and neither carrier is trapped. The vertical hole depth is 1.038 eV, and the vertical electron depth is $5.000-4.362=0.638$ eV. Their sum, 1.675 eV, is the host gap minus $\Delta$ and does not depend on $\varepsilon$; the alignment decides only how it is shared.

The restricted Hartree-Fock energy is $3.4-3.0+1.0=1.400$ eV, so $E_c=1.238-1.400=-0.162$ eV. Twice its magnitude accounts for the 0.325 eV by which the gap exceeds $2t$. The estimate $U^2/(8t)=0.333$ eV from (21) is about 3% larger than this excess. The bond is weakly correlated: its ionic weight is 0.34, compared with one half for independent electrons, and its edge levels carry 97% of the weight of their orbitals. The optical energy is $(2.0+6.325)/2=4.162$ eV, clearly above the charge gap. This order holds only for small $V$: it reverses at $V=0.61$ eV, and with $V=1.0$ eV the optical energy would be 3.541 eV, below the charge gap of 4.083 eV. Two point charges 2.35 Å apart in a medium of dielectric constant 4 repel by about 1.5 eV, so for a real bond the reversed order is the likelier one.

If $t$ is lowered at fixed $U$, the gap falls to 2.472 eV at $t=1.0$ eV and reaches its minimum of 1.732 eV at $t=0.289$ eV. It then rises to 1.840 eV at $t=0.1$ eV and to 2.000 eV at $t=0$. With $\varepsilon$ also fixed, the midpoint of the levels stays at 2.700 eV. At the minimum both traps are therefore deeper by half the reduction of the gap, $(3.325-1.732)/2=0.80$ eV. For these parameters, with $\varepsilon$ and $U$ fixed, the gap stays below 3.325 eV for every $t$ between 0 and 1.5 eV, so both traps are deeper than at the initial $t=1.5$ eV. This is not general: the gap tends to $U$ as $t\to0$, and by (14) $U$ exceeds the initial gap if the initial $t$ is below $U/3$.

An intersite repulsion $V=0.5$ eV widens the gap to 3.685 eV. At unchanged $\varepsilon$ it also raises the midpoint to 3.2 eV, which puts the addition level at $3.2+1.842=5.04$ eV, just above the conduction edge, and the vertical electron trap is lost. If $\varepsilon$ is lowered by $V$ to include the attraction of the neighbouring atom's core charge, the midpoint returns to 2.7 eV and the addition level to 4.54 eV, inside the gap. The depth of a trap thus depends on the alignment as well as on $\Delta$, and a calculation for a real nitride must determine both. The numerical output below was obtained by diagonalizing $H$ in the full space of sixteen states.

## Computed results

```
hopping t = 1.500 eV
on-site repulsion U = 2.000 eV
orbital energy above host valence edge = 1.700 eV
host band gap = 5.000 eV
S = sqrt(U^2+16t^2) = 6.3246 eV
E(1) = 0.2000 eV
E(2) = 1.2377 eV
E(3) = 5.6000 eV
addition-removal gap = 3.3246 eV
orbital splitting 2t = 3.0000 eV
removal level above valence edge = 1.0377 eV
addition level above valence edge = 4.3623 eV
midpoint of the levels = 2.7000 eV
vertical hole trap depth = 1.0377 eV
vertical electron trap depth = 0.6377 eV
ionic weight of neutral bond = 0.3419 (no unit)
spectral weight of edge level = 0.9743 (no unit)
restricted Hartree-Fock E(2) = 1.4000 eV
correlation energy of neutral bond = -0.1623 eV
dipole-allowed excitation energy = 4.1623 eV
intersite repulsion V = 0.500 eV
gap with this V = 3.6847 eV
gap at fixed U as t is reduced:
  t = 1.50 eV: gap = 3.3246 eV
  t = 1.00 eV: gap = 2.4721 eV
  t = 0.50 eV: gap = 1.8284 eV
  t = 0.30 eV: gap = 1.7324 eV
  t = 0.10 eV: gap = 1.8396 eV
  t = 0.00 eV: gap = 2.0000 eV
hopping at minimum gap = 0.2887 eV
minimum gap = 1.7321 eV
```
